**Pairing instability of liquid-filled elastic walls**

The program tests the threshold $\gamma\cos\theta\,h^4/(Ds^2)=(4\sqrt{15}-15)/\sin^2(k/2)$. Here $\gamma$ is surface tension, $\theta$ the contact angle, $h$ the wet height, $D$ the bending rigidity per unit wall length, $s$ the gap and $k$ the phase advance per wall. A six-wall ring with conserved liquid area in each gap is differentiated numerically, without using the expanded capillary energy. The program asserts that the net forces on straight walls vanish, that the ring thresholds follow the formula, and that the first unstable mode alternates. It also asserts the doubled threshold for one moving wall, the slender-gap limit of a curved-meniscus energy, and the quadratic energy of an axial wave. The output gives a pairing threshold of 0.491933 from both the formula and the ring. For the 100 nm resist lines of the example, the critical wet height is about 417 nm for displacement uniform along the lines. At 350 nm, free axial flow still permits instability at long wavelengths. The limit is about 1.7 µm to leading order in $s/h$, and wall tilt at the meniscus, which the program leaves out here, shortens it by roughly 15%.

## Program and output

```python
# Result under test: for identical clamped walls with conserved liquid area in
# every gap, instability at phase advance k per wall occurs when
#   gamma*cos(theta)*h^4/(D*s^2) = (4*sqrt(15)-15)/sin(k/2)^2,
# so alternating displacement (k=pi) has the lowest threshold.
# gamma: surface tension; theta: contact angle; h: wet height; s: gap;
# w: wall thickness; D: plane-strain bending rigidity per unit wall length.
# Scaled calculations use height/h and displacement/s.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import atm, nano, giga, mega, milli

critical = 4*np.sqrt(15)-15
powers = np.arange(2, 6)
number_walls = 6
number_shapes = len(powers)

def bending_matrix(exponents):
    p = exponents[:, None]
    r = exponents[None, :]
    return p*(p-1)*r*(r-1)/(p+r-3)

def liquid_levels(wall_coefficients):
    gap_coefficients = np.roll(wall_coefficients, -1, axis=0)-wall_coefficients
    level = np.ones(number_walls)
    for _ in range(7):
        z = level[:, None]
        area = level+np.sum(gap_coefficients*z**(powers+1)/(powers+1), axis=1)
        width = 1+np.sum(gap_coefficients*z**powers, axis=1)
        level = level-(area-1)/width
    return level

def total_level(vector):
    return np.sum(liquid_levels(vector.reshape(number_walls, number_shapes)))

# Finite differences of the exact conserved-area problem.
size = number_walls*number_shapes
step = 1e-4
unit = np.eye(size)*step
gradient = np.array([(total_level(v)-total_level(-v))/(2*step) for v in unit])
assert np.max(np.abs(gradient)) < 1e-7
hessian = np.zeros((size, size))
for i in range(size):
    for j in range(i+1):
        a, b = unit[i], unit[j]
        value = (total_level(a+b)-total_level(a-b)
                 -total_level(-a+b)+total_level(-a-b))/(4*step**2)
        hessian[i, j] = hessian[j, i] = value
wall_stiffness = bending_matrix(powers)
stiffness = np.kron(np.eye(number_walls), wall_stiffness)
inverse_thresholds, modes = eigh(2*hessian, stiffness)
inverse_thresholds = inverse_thresholds[::-1]
ring_thresholds = 1/inverse_thresholds[:5]
phases = np.array([np.pi, 2*np.pi/3, 2*np.pi/3, np.pi/3, np.pi/3])
assert np.allclose(ring_thresholds, critical/np.sin(phases/2)**2, rtol=5e-4)
assert abs(inverse_thresholds[5]) < 1e-3
pairing = modes[:, -1].reshape(number_walls, number_shapes)
pairing_tips = np.sum(pairing, axis=1)
assert np.allclose(pairing_tips/pairing_tips[0], (-1.)**np.arange(6), atol=1e-3)
single = eigh(2*hessian[:number_shapes, :number_shapes], wall_stiffness,
              eigvals_only=True)
single_threshold = 1/single[-1]
assert np.isclose(single_threshold, 2*critical, rtol=5e-4)

# Cantilever compliances from Ritz solutions, including the fixed-level case.
tip_vector = np.ones(number_shapes)
area_vector = 1/(powers+1)
tip_solution = np.linalg.solve(wall_stiffness, tip_vector)
area_solution = np.linalg.solve(wall_stiffness, area_vector)
c11 = tip_vector @ tip_solution
c12 = tip_vector @ area_solution
c22 = area_vector @ area_solution
assert np.allclose([c11, c12, c22], [1/3, 1/8, 1/20], atol=1e-10)
fixed_level_threshold = 1/(8*c12)
assert np.isclose(fixed_level_threshold, 1)

# Pairing shape, normalized to unit displacement at the contact line.
beta = np.sqrt(3/20)
load = 8*critical
shape = np.polynomial.Polynomial([0, 0, load*(1/4+beta/2),
                                  -load*(1/6+beta/6), load/24])
shape_area = shape.integ()
tip_slope = shape.deriv()(1)
ring_shape = np.sum(pairing[0]*0.5**powers)/pairing_tips[0]
assert np.isclose(ring_shape, shape(0.5), atol=1e-3)
elastic_integral = quad(lambda z: shape.deriv(2)(z)**2, 0, 1)[0]

def displacement(z):
    return shape(z) if z <= 1 else 1+tip_slope*(z-1)

def displacement_area(z):
    if z <= 1:
        return shape_area(z)
    return shape_area(1)+(z-1)+tip_slope*(z-1)**2/2

def slender_level(gap_change):
    return brentq(lambda z: z+gap_change*displacement_area(z)-1, 0.5, 1.5,
                  xtol=1e-14)

def pairing_energy(amplitude, strength):
    # Two walls and two gaps, in units D*s^2/h^3.
    levels = slender_level(2*amplitude)+slender_level(-2*amplitude)-2
    return amplitude**2*elastic_integral-2*strength*levels

energy_small = pairing_energy(0.02, critical)
energy_double = pairing_energy(0.04, critical)
assert energy_small < 0
assert 14 < energy_double/energy_small < 19
barrier_amplitude = brentq(lambda a: pairing_energy(a, 0.95*critical), 0.02, 0.16)
barrier_level = slender_level(-2*barrier_amplitude)

# Example inputs: rough typical values for a polymer resist rinsed in water.
width = 100*nano
gap = 100*nano
young = 3*giga
poisson = 0.35
tension = 72*milli
theta = np.deg2rad(50)
wetting = tension*np.cos(theta)
rigidity = young*width**3/(12*(1-poisson**2))
critical_height = (critical*rigidity*gap**2/wetting)**0.25
heights = np.array([350, 500])*nano
strengths = wetting*heights**4/(rigidity*gap**2)
assert strengths[0] < critical < strengths[1]
suction = 2*wetting/gap

def segment_factor(psi):
    return (psi-np.sin(psi)*np.cos(psi))/(4*np.sin(psi)**2)

def curved_energy(amplitude, gap_ratio):
    # Full circular meniscus and wetted wall length, energy/(gamma*h).
    psi0 = np.pi/2-theta
    target = 1-gap_ratio*segment_factor(psi0)
    def geometry(level):
        local_gap = 1+2*amplitude*displacement(level)
        slope = shape.deriv()(level) if level <= 1 else tip_slope
        psi = psi0-np.arctan(gap_ratio*amplitude*slope)
        return local_gap, psi
    def area_error(level):
        local_gap, psi = geometry(level)
        area = level+2*amplitude*displacement_area(level)
        return area-gap_ratio*local_gap**2*segment_factor(psi)-target
    level = brentq(area_error, 0.8, 1.2, xtol=1e-14)
    local_gap, psi = geometry(level)
    def extra_length(z):
        slope = shape.deriv()(z) if z <= 1 else tip_slope
        q = (gap_ratio*amplitude*slope)**2
        return q/(np.sqrt(1+q)+1)
    extra = quad(extra_length, 0, level, epsabs=1e-14)[0]
    return gap_ratio*local_gap*psi/np.sin(psi)-2*np.cos(theta)*(level+extra)

def curvature_ratio(gap_ratio):
    a = 1e-3
    second = (curved_energy(a, gap_ratio)+curved_energy(-a, gap_ratio)
              -2*curved_energy(0, gap_ratio))
    leading = -16*np.cos(theta)*a**2*shape_area(1)
    return second/leading

for ratio in [0.02, 0.002]:
    assert abs(curvature_ratio(ratio)-1) < 5*ratio
meniscus_ratio = curvature_ratio(gap/critical_height)
assert meniscus_ratio > 0
meniscus_shift = 100*(meniscus_ratio**(-0.25)-1)

# Shear correction with the usual rectangular-section factor 5/6.
shear_modulus = young/(2*(1+poisson))
shear_stiffness = 5*shear_modulus*width/6
def shear_condition(height):
    a = height**3/(3*rigidity)+height/shear_stiffness
    b = height**4/(8*rigidity)+height**2/(2*shear_stiffness)
    c = height**5/(20*rigidity)+height**3/(3*shear_stiffness)
    return 8*wetting/gap**2*(b+np.sqrt(a*c))-1
shear_height = brentq(shear_condition, 0.5*critical_height, critical_height)

# In-plane meniscus tension from its profile, against the closed expression.
psi = np.pi/2-theta
radius = 1/(2*np.sin(psi))
arc = quad(lambda x: radius/np.sqrt(radius**2-x**2), -0.5, 0.5)[0]
sag = quad(lambda x: np.sqrt(radius**2-x**2)-radius*np.cos(psi), -0.5, 0.5)[0]
line_factor = (psi/np.sin(psi)+np.cos(psi))/2
assert np.isclose(arc-2*np.cos(theta)*sag, line_factor)
line_tension = tension*gap*line_factor

# Explicit volume-conserving axial wave checks its quadratic energy.
angles = 2*np.pi*np.arange(128)/128
wave = np.cos(angles)
gap_amplitude, level_amplitude = 2e-3, 1e-3
test_tension, test_wavenumber = 0.2, 2.0
def axial_volume(mean_shift):
    levels = 1+mean_shift-level_amplitude*wave
    integrals = np.array([displacement_area(z) for z in levels])
    return np.mean(levels+gap_amplitude*wave*integrals)-1
mean_shift = brentq(axial_volume, -0.01, 0.01, xtol=1e-15)
slope = test_wavenumber*level_amplitude*np.sin(angles)
axial_energy = -mean_shift+test_tension*np.mean(np.sqrt(1+slope**2)-1)
axial_formula = (-gap_amplitude*level_amplitude/2
                 +test_tension*test_wavenumber**2*level_amplitude**2/4)
assert np.isclose(axial_energy, axial_formula, rtol=2e-4, atol=1e-12)

def plate_tip_compliance(wavenumber):
    p = np.arange(2, 9)
    a, b = p[:, None], p[None, :]
    q2 = wavenumber**2
    matrix = bending_matrix(p)+q2**2/(a+b+1)
    matrix += 2*(1-poisson)*q2*a*b/(a+b-1)
    matrix -= poisson*q2*(a*(a-1)+b*(b-1))/(a+b-1)
    vector = np.ones(len(p))
    return vector @ np.linalg.solve(matrix, vector)
assert np.isclose(plate_tip_compliance(0), 1/3, atol=1e-8)
def axial_condition(scaled_wavenumber):
    h = heights[0]
    q = scaled_wavenumber/h
    compliance = plate_tip_compliance(scaled_wavenumber)*h**3/rigidity
    return 4*(2*wetting)**2*compliance/(gap**2*line_tension*q**2)-1
axial_scaled_q = brentq(axial_condition, 0.01, 20)
axial_wavelength = 2*np.pi*heights[0]/axial_scaled_q
assert axial_condition(axial_scaled_q/2) > 0
assert axial_condition(axial_scaled_q*2) < 0

# Contact-line pinning: gap closure before the angle rises from 50 to 70 deg.
advancing = np.deg2rad(70)
def pinned_area(closure):
    old = gap**2*segment_factor(np.pi/2-theta)
    new = (gap-closure)**2*segment_factor(np.pi/2-advancing)
    return new-old+closure*critical_height*shape_area(1)
unpinning = brentq(pinned_area, 0, 0.5*gap)
root_strain = width*gap*shape.deriv(2)(0)/(4*critical_height**2)
compression = 2*wetting/(np.pi**2*rigidity/(4*critical_height**2))

print(f"pairing threshold, formula: {critical:.6f} (dimensionless)")
print(f"pairing threshold, ring: {ring_thresholds[0]:.6f} (dimensionless)")
print(f"ring threshold, phase 120 deg: {ring_thresholds[1]:.5f} (dimensionless)")
print(f"ring threshold, phase 60 deg: {ring_thresholds[3]:.5f} (dimensionless)")
print(f"one-wall threshold: {single_threshold:.5f} (dimensionless)")
print(f"fixed-level threshold: {fixed_level_threshold:.5f} (dimensionless)")
print(f"largest net-force derivative: {np.max(np.abs(gradient)):.1e} (dimensionless)")
print(f"mode displacement at half wet height: {shape(0.5):.4f} of tip")
print(f"mode area: {shape_area(1):.5f} (tip displacement times h)")
print(f"threshold energy at tip shift 0.04 s: {energy_double:.3e} D s^2/h^3")
print(f"energy ratio on doubling tip shift: {energy_double/energy_small:.3f}")
print(f"zero-energy tip shift at 95% threshold: {barrier_amplitude:.4f} s")
print(f"liquid level in narrow gap there: {barrier_level:.4f} h")
print(f"wall width: {width/nano:.1f} nm")
print(f"gap: {gap/nano:.1f} nm")
print(f"Young modulus: {young/giga:.2f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"surface tension: {tension/milli:.1f} mN/m")
print(f"contact angle: {np.rad2deg(theta):.1f} deg")
print(f"bending rigidity: {rigidity:.4e} N m")
print(f"critical wet height: {critical_height/nano:.1f} nm")
print(f"critical height/width: {critical_height/width:.3f}")
for height, strength in zip(heights, strengths):
    print(f"load/threshold at {height/nano:.0f} nm: {strength/critical:.4f}")
print(f"capillary suction: {suction/mega:.4f} MPa")
print(f"force per wall length on one face at critical height: {suction*critical_height:.4f} N/m")
print(f"absolute liquid pressure: {(atm-suction)/mega:.4f} MPa")
print(f"curved/slender capillary stiffness: {meniscus_ratio:.4f}")
print(f"critical-height shift from meniscus: {meniscus_shift:.2f} %")
print(f"critical height with shear: {shear_height/nano:.1f} nm")
print(f"critical height with half modulus: {critical_height*0.5**0.25/nano:.1f} nm")
print(f"axial compression/Euler load: {compression:.4f}")
print(f"root strain for touching linear mode: {100*root_strain:.2f} %")
print(f"assumed advancing angle: {np.rad2deg(advancing):.1f} deg")
print(f"gap closure to unpin contact line: {unpinning/nano:.2f} nm")
print(f"in-plane meniscus tension: {line_tension:.4e} N")
print(f"axial instability wavelength at 350 nm height: {axial_wavelength/nano:.1f} nm")
print("all tests passed")
```

Running it gives:

```
pairing threshold, formula: 0.491933 (dimensionless)
pairing threshold, ring: 0.491933 (dimensionless)
ring threshold, phase 120 deg: 0.65591 (dimensionless)
ring threshold, phase 60 deg: 1.96773 (dimensionless)
one-wall threshold: 0.98387 (dimensionless)
fixed-level threshold: 1.00000 (dimensionless)
largest net-force derivative: 4.4e-12 (dimensionless)
mode displacement at half wet height: 0.3330 of tip
mode area: 0.38730 (tip displacement times h)
threshold energy at tip shift 0.04 s: -5.785e-05 D s^2/h^3
energy ratio on doubling tip shift: 16.193
zero-energy tip shift at 95% threshold: 0.0820 s
liquid level in narrow gap there: 1.0768 h
wall width: 100.0 nm
gap: 100.0 nm
Young modulus: 3.00 GPa
Poisson ratio: 0.35
surface tension: 72.0 mN/m
contact angle: 50.0 deg
bending rigidity: 2.8490e-13 N m
critical wet height: 417.2 nm
critical height/width: 4.172
load/threshold at 350 nm: 0.4955
load/threshold at 500 nm: 2.0639
capillary suction: 0.9256 MPa
force per wall length on one face at critical height: 0.3861 N/m
absolute liquid pressure: -0.8243 MPa
curved/slender capillary stiffness: 1.1182
critical-height shift from meniscus: -2.75 %
critical height with shear: 409.1 nm
critical height with half modulus: 350.8 nm
axial compression/Euler load: 0.0229
root strain for touching linear mode: 5.02 %
assumed advancing angle: 70.0 deg
gap closure to unpin contact line: 4.36 nm
in-plane meniscus tension: 6.6677e-09 N
axial instability wavelength at 350 nm height: 1718.9 nm
all tests passed
```
